# Partial-wave coefficient of direct RPA for helium-like ions: a numerical check

```python
"""
Result under test: for a two-electron ion with a bare-nucleus hydrogenic
reference and nuclear charge Z -> infinity, the direct RPA (dRPA) correlation
energy from virtual orbitals of angular momentum l behaves as
    E_l = -(45/128) lam^-4 [1 - (5/4) lam^-2 + ...] hartree,  lam = l + 1/2,
twice the full second-order energy (coefficient -45/256).

Symbols: r is the radius times Z (bohr), x = ln r, P = 2 r exp(-r) the 1s
radial function, gap = virtual energy minus 1s energy (hartree / Z^2),
R = radial Coulomb integrals (1s a | 1s b) of multipole l, K = R/(2l+1).
Radial virtual orbitals are sqrt(r) times B-splines in x.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.special import zeta

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
R_MIN, R_MAX, DEGREE, NODES = 0.01, 30.0, 5, 8


def make_mesh(panels):
    """Splines, quadrature weights and cumulative-integration matrix in x."""
    edges = np.linspace(np.log(R_MIN), np.log(R_MAX), panels + 1)
    half = 0.5 * (edges[1] - edges[0])
    y, w = np.polynomial.legendre.leggauss(NODES)
    x = (0.5 * (edges[1:] + edges[:-1])[:, None] + half * y).ravel()
    weights = np.tile(half * w, panels)
    powers = np.arange(NODES)
    vander = y[:, None] ** powers
    integrals = (y[:, None] ** (powers + 1) - (-1.0) ** (powers + 1)) / (powers + 1)
    inside = integrals @ np.linalg.inv(vander)
    cumulative = half * (
        np.kron(np.tril(np.ones((panels, panels)), -1), np.tile(w, (NODES, 1)))
        + np.kron(np.eye(panels), inside))
    knots = np.r_[[edges[0]] * DEGREE, edges, [edges[-1]] * DEGREE]
    splines = BSpline(knots, np.eye(panels + DEGREE), DEGREE)
    return dict(x=x, w=weights, cum=cumulative, splines=splines,
                b=splines(x)[:, 1:-1], db=splines.derivative()(x)[:, 1:-1],
                step=2 * half)


def solve_channel(l, mesh):
    """Excitation gaps, orbitals and radial Coulomb integrals for one l."""
    lam = l + 0.5
    x, w, b, db = mesh["x"], mesh["w"][:, None], mesh["b"], mesh["db"]
    r = np.exp(x)[:, None]
    overlap = b.T @ (w * r**2 * b)
    hamiltonian = 0.5 * (db.T @ (w * db) + lam**2 * b.T @ (w * b)) - b.T @ (w * r * b)
    energy, orbitals = eigh(hamiltonian, overlap)
    density = r * (2 * r * np.exp(-r)) * b
    inner = np.exp(-lam * x)[:, None] * (
        mesh["cum"] @ (np.exp(lam * x)[:, None] * density))
    triangle = density.T @ (w * inner)
    coulomb = orbitals.T @ (triangle + triangle.T) @ orbitals
    return energy + 0.5, orbitals, coulomb


def second_order(l, gap, coulomb):
    """Full second-order energy (exchange included) of one partial wave."""
    return -np.sum(coulomb**2 / (gap[:, None] + gap[None, :])) / (2 * l + 1)


def drpa_energy(l, gap, coulomb, charge, points=60):
    """All-order direct RPA energy from the imaginary-frequency integral."""
    y, w = np.polynomial.legendre.leggauss(points)
    scale = 0.5 * (l + 0.5) ** 2
    total = 0.0
    for yi, wi in zip(y, w):
        omega = scale * (1 + yi) / (1 - yi)
        root = np.sqrt(4 * gap / (gap**2 + omega**2))
        matrix = root[:, None] * coulomb * root[None, :] / ((2 * l + 1) * charge)
        eig = np.linalg.eigvalsh(0.5 * (matrix + matrix.T))
        total += wi * 2 * scale / (1 - yi) ** 2 * np.sum(np.log1p(eig) - eig)
    return charge**2 * (2 * l + 1) * total / (2 * np.pi)


# Analytic coefficient from the derived large-l integrals
rho, s = sp.symbols("rho s", positive=True)
radial_moment = sp.integrate(rho * (2 * rho * sp.exp(-rho)) ** 4, (rho, 0, sp.oo))
shape = (1 + s) * sp.exp(-s) / 2
assert sp.simplify(shape - sp.diff(shape, s, 2) - sp.exp(-s)) == 0
assert sp.diff(shape, s).subs(s, 0) == 0
shape_moment = 2 * sp.integrate(sp.expand(shape * sp.exp(-s)), (s, 0, sp.oo))
full_coefficient = -radial_moment * shape_moment / 2
drpa_coefficient = 2 * full_coefficient
assert drpa_coefficient == sp.Rational(-45, 128)

# First relative correction: quadratic form with corrected source and operator
amp = 4 * rho**2 * sp.exp(-2 * rho)
g0 = amp * shape


def x_derivative(f):
    return rho * sp.diff(f, rho)


def plane_integral(f):
    f = sp.expand(sp.simplify(f * sp.exp(2 * s + 4 * rho)))
    over_s = 2 * sp.integrate(sp.expand(f) * sp.exp(-2 * s), (s, 0, sp.oo))
    return sp.integrate(sp.expand(rho * over_s) * sp.exp(-4 * rho), (rho, 0, sp.oo))


source0 = amp * sp.exp(-s)
source2 = -rho * s**2 / 4 * source0
operator2 = (s**2 / 2 * (g0 - sp.diff(g0, s, 2)) + s * sp.diff(x_derivative(g0), s)
             - x_derivative(x_derivative(g0)) / 4 + (rho**2 - 2 * rho) * g0)
correction = sp.nsimplify(sp.simplify(
    (2 * plane_integral(source2 * g0) - plane_integral(g0 * operator2))
    / plane_integral(source0 * g0)))
assert correction == sp.Rational(-5, 4)

# Radial numerics for l = 1..12
mesh = make_mesh(260)
l_values = np.arange(1, 13)
channels = {int(l): solve_channel(int(l), mesh) for l in l_values}
full = np.array([second_order(l, channels[l][0], channels[l][2]) for l in channels])
drpa = 2 * full
lam = l_values + 0.5
assert abs(channels[1][0][0] - 0.375) < 1e-6      # hydrogen 1s -> 2p gap

# Coulomb integral check: nested adaptive quadrature for the 2p orbital
p_1s2p = lambda r: 2 * r * np.exp(-r) * r**2 * np.exp(-r / 2) / np.sqrt(24)
direct = 2 * quad(lambda r: p_1s2p(r) / r**2
                  * quad(lambda q: p_1s2p(q) * q, 0, r)[0], 0, 40)[0]
assert abs(channels[1][2][0, 0] - direct) < 1e-6

# Mesh convergence at the hardest partial wave
coarse = make_mesh(170)
gap_c, _, coulomb_c = solve_channel(12, coarse)
mesh_change = abs(second_order(12, gap_c, coulomb_c) / full[-1] - 1)
assert mesh_change < 3e-4

# Spin factor: explicit spin-orbital sums over a few virtual states
gap1, _, coulomb1 = channels[1]
k_small = coulomb1[:6, :6] / 3
with_exchange = ring_only = 0.0
for si in (0, 1):
    for sj in (0, 1):
        for a in range(6):
            for sa in (0, 1):
                for b in range(6):
                    for sb in (0, 1):
                        d = k_small[a, b] * (si == sa) * (sj == sb)
                        e = k_small[b, a] * (si == sb) * (sj == sa)
                        with_exchange -= 0.25 * (d - e) ** 2 / (gap1[a] + gap1[b])
                        ring_only -= 0.5 * d**2 / (gap1[a] + gap1[b])
spin_ratio = ring_only / with_exchange
closed_form = -np.sum(k_small**2 / (gap1[:6, None] + gap1[None, :6]))
assert abs(spin_ratio - 2) < 1e-10
assert abs(with_exchange / closed_form - 1) < 1e-10

# All-order dRPA at finite Z approaches the second-order ring energy as 1/Z
charges = (10, 100, 1000)
loss = {z: 1 - drpa_energy(1, gap1, coulomb1, z) / drpa[0] for z in charges}
assert 0 < loss[1000] < 1e-3
assert abs(loss[100] / (10 * loss[1000]) - 1) < 0.05
loss_l8 = 1 - drpa_energy(8, channels[8][0], channels[8][2], 10) / drpa[7]
assert abs(loss_l8) < loss[10] / 50


# Large-l pair function against the one built from the sum over states
def pair_deviation(l, radius=2.0):
    gap, orbitals, coulomb = channels[l]
    amplitudes = -coulomb / (gap[:, None] + gap[None, :])
    worst = 0.0
    for sv in (0.0, 0.5, 1.0, 2.0):
        shift = sv / (l + 0.5) / 2
        left = mesh["splines"](np.log(radius) + shift)[1:-1] @ orbitals
        right = mesh["splines"](np.log(radius) - shift)[1:-1] @ orbitals
        leading = (-4 * radius**2 * np.exp(-2 * radius) * (1 + sv) * np.exp(-sv)
                   / (2 * (l + 0.5) ** 2))
        worst = max(worst, abs(left @ amplitudes @ right / leading - 1))
    return worst


deviation4, deviation12 = pair_deviation(4), pair_deviation(12)
assert deviation12 < 0.05 and deviation12 < deviation4 / 3

# Extrapolation to infinite l, with no derived coefficient used as input
use = l_values >= 4
fit = np.polynomial.polynomial.polyfit(lam[use] ** -2, (drpa * lam**4)[use], 3)
fit_correction = fit[1] / fit[0]
assert abs(fit[0] / float(drpa_coefficient) - 1) < 1e-3
assert abs(fit_correction - float(correction)) < 0.05
exponent = np.log(drpa[-1] / drpa[-2]) / np.log(lam[-1] / lam[-2])
middle = 0.5 * (lam[-1] + lam[-2])
assert abs(exponent - (-4 - 2 * float(correction) / middle**2)) < 3e-3

# Truncation error of a basis that stops at L = 3
L = 3
remainder = sum(c * zeta(4 + 2 * k, 13.5) for k, c in enumerate(fit))
tail = drpa[l_values > L].sum() + remainder
tail_leading = float(drpa_coefficient) / (3 * (L + 1) ** 3)
tail_corrected = tail_leading * (1 + float(correction) / (L + 1) ** 2)
assert abs(tail / tail_corrected - 1) < 0.02

# Radius that carries the high-l correlation, weight rho P^4
weight = lambda r: r * (2 * r * np.exp(-r)) ** 4
mean_radius = quad(lambda r: r * weight(r), 0, 40)[0] / quad(weight, 0, 40)[0]
assert abs(mean_radius - 1.5) < 1e-8

print("Radial moment int rho P^4 d rho (atomic units):", radial_moment)
print("Derived full second-order coefficient (hartree):", full_coefficient)
print("Derived dRPA coefficient (hartree):", drpa_coefficient)
print(f"Derived dRPA coefficient: {float(drpa_coefficient) * EV:.4f} eV")
print(f"Derived full second-order coefficient: {float(full_coefficient) * EV:.4f} eV")
print(f"Fitted dRPA coefficient: {fit[0] * EV:.4f} eV")
print(f"Fitted dRPA coefficient, converted: {fit[0]:.6f} hartree")
print("Derived relative correction (times lam^-2):", correction)
print(f"Fitted relative correction: {fit_correction:.4f}")
print(f"Scaled box Z*r: {R_MIN * ANG:.5f} to {R_MAX * ANG:.3f} angstrom")
print(f"Spline functions per l: {mesh['b'].shape[1]}, step in ln r: {mesh['step']:.4f}")
print(f"Relative change at l=12 on coarser mesh (170 panels): {mesh_change:.1e}")
print("l, dRPA E_l (eV), full second-order E_l (eV), lam^4 E_l dRPA (eV)")
for i, l in enumerate(l_values):
    if l in (1, 2, 3, 4, 6, 8, 10, 12):
        print(f"  {l:2d}  {drpa[i] * EV:.6f}  {full[i] * EV:.6f}"
              f"  {drpa[i] * lam[i]**4 * EV:.4f}")
print(f"Local exponent of E_l between l=11 and 12: {exponent:.4f}")
print(f"Spin-orbital ratio, ring only / with exchange: {spin_ratio:.6f}")
for z in charges:
    print(f"Loss of |E_1| by higher rings at Z={z}: {100 * loss[z]:.4f} percent")
print(f"Loss of |E_8| by higher rings at Z=10: {100 * loss_l8:.5f} percent")
print(f"Pair function, worst deviation from leading form, l=4: {100*deviation4:.2f} percent")
print(f"Pair function, worst deviation from leading form, l=12: {100*deviation12:.2f} percent")
print(f"dRPA energy missing beyond L=3, numerical: {tail * EV:.5f} eV")
print(f"dRPA energy missing beyond L=3, leading law: {tail_leading * EV:.5f} eV")
print(f"dRPA energy missing beyond L=3, corrected law: {tail_corrected * EV:.5f} eV")
print(f"Mean radius of high-l correlation at Z=10: {mean_radius * ANG / 10:.5f} angstrom")
print("success")
```

It prints:

```
Radial moment int rho P^4 d rho (atomic units): 15/32
Derived full second-order coefficient (hartree): -45/256
Derived dRPA coefficient (hartree): -45/128
Derived dRPA coefficient: -9.5665 eV
Derived full second-order coefficient: -4.7833 eV
Fitted dRPA coefficient: -9.5661 eV
Fitted dRPA coefficient, converted: -0.351549 hartree
Derived relative correction (times lam^-2): -5/4
Fitted relative correction: -1.2431
Scaled box Z*r: 0.00529 to 15.875 angstrom
Spline functions per l: 263, step in ln r: 0.0308
Relative change at l=12 on coarser mesh (170 panels): 7.4e-05
l, dRPA E_l (eV), full second-order E_l (eV), lam^4 E_l dRPA (eV)
   1  -1.441930  -0.720965  -7.2998
   2  -0.212583  -0.106291  -8.3040
   3  -0.058653  -0.029326  -8.8016
   4  -0.022101  -0.011050  -9.0628
   6  -0.005213  -0.002607  -9.3057
   8  -0.001802  -0.000901  -9.4090
  10  -0.000778  -0.000389  -9.4615
  12  -0.000389  -0.000194  -9.4916
Local exponent of E_l between l=11 and 12: -3.9834
Spin-orbital ratio, ring only / with exchange: 2.000000
Loss of |E_1| by higher rings at Z=10: 2.4872 percent
Loss of |E_1| by higher rings at Z=100: 0.2566 percent
Loss of |E_1| by higher rings at Z=1000: 0.0257 percent
Loss of |E_8| by higher rings at Z=10: 0.00440 percent
Pair function, worst deviation from leading form, l=4: 17.27 percent
Pair function, worst deviation from leading form, l=12: 2.56 percent
dRPA energy missing beyond L=3, numerical: -0.04645 eV
dRPA energy missing beyond L=3, leading law: -0.04983 eV
dRPA energy missing beyond L=3, corrected law: -0.04593 eV
Mean radius of high-l correlation at Z=10: 0.07938 angstrom
success
```
